# Inertial Bragg decay in InSb after sudden loss of bonding forces: a numerical check

```python
"""Bragg decay after all interatomic forces are suddenly removed.

Result under test: I(Q,t)/I(Q,0) = exp(-Q^2 v^2 t^2 / 3), v^2 = 3 kB T / M.
Q: scattering wavevector (1/angstrom); t: time after the switch (ps);
v: three-dimensional rms thermal speed (angstrom/ps); M: atomic mass;
tau = sqrt(3)/(Q v): time at which the Bragg intensity has fallen to 1/e.
The example is InSb, reflections 111 and 220, initially at 300 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr
from pyscf.data.elements import MASSES

temperature = 300.0
lattice = 6.5                 # angstrom, rough
reflections = {"111": (1, 1, 1), "220": (2, 2, 0)}
local_THz = 2.0               # rough local vibration frequency before switch
residual_THz = 0.2            # chosen curvature left after switch
top_phonon_THz = 6.0          # rough upper edge of phonon spectrum
pulse_fwhm = 0.1              # ps
frozen_fraction = 0.10
inv_e = np.exp(-1.0)


def component_variance(mass_u):
    """Thermal variance of one velocity component, angstrom^2/ps^2."""
    return const.k * temperature / (mass_u * const.atomic_mass) / 1.0e4


mass_in, mass_sb = MASSES[49], MASSES[51]
mass_mean = 0.5 * (mass_in + mass_sb)
var1 = component_variance(mass_mean)
speed = np.sqrt(3 * var1)
mean_speed = np.sqrt(8 * var1 / np.pi)
Q = {name: 2*np.pi*np.linalg.norm(hkl)/lattice
     for name, hkl in reflections.items()}
tau = {name: np.sqrt(3)/(q*speed) for name, q in Q.items()}


def bragg(q, t):
    return np.exp(-q**2 * speed**2 * t**2 / 3)


# Average the isotropic phase over the Maxwell speed distribution.
def maxwell_density(s):
    return 4*np.pi*s**2*np.exp(-s**2/(2*var1))/(2*np.pi*var1)**1.5


for q in Q.values():
    for t in (0.1, 0.2, 0.4):
        amplitude = quad(lambda s: maxwell_density(s)*np.sinc(q*s*t/np.pi),
                         0, 12*np.sqrt(var1), epsabs=1e-11)[0]
        assert abs(amplitude**2 - bragg(q, t)) < 1e-8
mean_numeric = quad(lambda s: s*maxwell_density(s), 0, 12*np.sqrt(var1))[0]
assert abs(mean_numeric - mean_speed) < 1e-7
single_speed = np.sinc(np.sqrt(3)/np.pi)**2

# Sample normal modes of a coupled, pinned 8 x 8 x 8 lattice.
rng = np.random.default_rng(7)
side, samples = 8, 600
count = side**3
index = np.arange(count).reshape(side, side, side)
coupling, pin = 20.0, (2*np.pi)**2
stiffness = np.eye(count)*(pin + 6*coupling)
for axis in range(3):
    for shift in (-1, 1):
        stiffness[index.ravel(), np.roll(index, shift, axis).ravel()] -= coupling
omega2, modes = np.linalg.eigh(stiffness)
mode_speed = np.sqrt(2*var1*rng.exponential(size=(count, samples)))
phase = rng.uniform(0, 2*np.pi, (count, samples))
u0 = modes @ (mode_speed*np.cos(phase)/np.sqrt(omega2)[:, None])
v0 = modes @ (-mode_speed*np.sin(phase))
neighbour = np.roll(index, 1, 0).ravel()
corr_u = np.mean(u0*u0[neighbour])/np.mean(u0**2)
corr_v = np.mean(v0*v0[neighbour])/np.mean(v0**2)
assert corr_u > 0.1 and abs(corr_v) < 0.01
assert abs(np.mean(u0*v0))/np.sqrt(np.mean(u0**2)*np.mean(v0**2)) < 0.01

# A coherently scattering frozen fraction delays the crossing of 1/e.
moving_amplitude = (np.exp(-0.5)-frozen_fraction)/(1-frozen_fraction)
frozen_factor = np.sqrt(-2*np.log(moving_amplitude))
moving = rng.random(u0.shape) >= frozen_fraction
sampled = {}
for name, q in Q.items():
    start = abs(np.mean(np.exp(1j*q*u0)))**2
    for multiple in (0.5, 1.0, 1.4):
        t = multiple*tau[name]
        ratio = abs(np.mean(np.exp(1j*q*(u0+v0*t))))**2/start
        assert abs(ratio-bragg(q, t)) < 0.01  # finite random sample
        if multiple == 1.0:
            sampled[name] = ratio
    t = frozen_factor*tau[name]
    ratio = abs(np.mean(np.exp(1j*q*(u0+v0*t*moving))))**2/start
    assert abs(ratio-inv_e) < 0.01            # finite random sample

# Changed curvature: compare the crossing times with integrated trajectories.
omega0 = 2*np.pi*local_THz
omega_res = 2*np.pi*residual_THz
nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights/weights.sum()
grid_u, grid_v = np.meshgrid(nodes*np.sqrt(var1)/omega0,
                             nodes*np.sqrt(var1), indexing="ij")
grid_w = np.outer(weights, weights).ravel()


def trajectory_intensity(q, t, curvature):
    n = grid_u.size
    initial = np.r_[grid_u.ravel(), grid_v.ravel()]
    end = solve_ivp(lambda _, y: np.r_[y[n:], -curvature*y[:n]],
                    (0, t), initial, rtol=1e-9, atol=1e-11).y[:n, -1]
    now = abs(np.sum(grid_w*np.exp(1j*q*end)))**2
    before = abs(np.sum(grid_w*np.exp(1j*q*initial[:n])))**2
    return now/before


tau_res, tau_inv, limit_THz = {}, {}, {}
for name, q in Q.items():
    te = tau[name]
    tau_res[name] = np.arcsin(
        omega_res*te/np.sqrt(1-(omega_res/omega0)**2))/omega_res
    tau_inv[name] = np.arcsinh(
        omega_res*te/np.sqrt(1+(omega_res/omega0)**2))/omega_res
    limit = 1/np.sqrt(te**2+1/omega0**2)
    limit_THz[name] = limit/(2*np.pi)
    assert abs(trajectory_intensity(q, te, 0)-inv_e) < 1e-5
    assert abs(trajectory_intensity(q, tau_res[name], omega_res**2)-inv_e) < 1e-5
    assert abs(trajectory_intensity(q, tau_inv[name], -omega_res**2)-inv_e) < 1e-5
    assert abs(trajectory_intensity(q, np.pi/(2*limit), limit**2)-inv_e) < 1e-5
    assert abs(trajectory_intensity(q, te, omega0**2)-1) < 1e-5

# Separate masses in the explicit zincblende cell; atomic numbers as weights.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
tau_species = {}
for name, hkl in reflections.items():
    q = Q[name]
    f_in = 49*np.sum(np.exp(2j*np.pi*(fcc @ np.array(hkl))))
    f_sb = 51*np.sum(np.exp(2j*np.pi*((fcc+.25) @ np.array(hkl))))
    expected = 16*((49**2+51**2) if name == "111" else (49+51)**2)
    assert abs(abs(f_in+f_sb)**2-expected) < 1e-7

    def species_intensity(t):
        d_in = np.exp(-q**2*component_variance(mass_in)*t**2/2)
        d_sb = np.exp(-q**2*component_variance(mass_sb)*t**2/2)
        return abs(f_in*d_in+f_sb*d_sb)**2/abs(f_in+f_sb)**2

    tau_species[name] = brentq(lambda t: species_intensity(t)-inv_e,
                               0.2*tau[name], 3*tau[name])

# Quantum kinetic energy, bounded by the highest phonon frequency.
x = const.h*top_phonon_THz*1e12/(2*const.k*temperature)
quantum_factor = x/np.tanh(x)
levels = np.arange(400)
population = np.exp(-2*x*levels)
population /= population.sum()
level_factor = 2*x*np.sum(population*(levels+0.5))
assert abs(level_factor-quantum_factor) < 1e-10

# Gaussian probe averaging, including probe photons arriving before the switch.
sigma = pulse_fwhm/(2*np.sqrt(2*np.log(2)))


def blurred(delay, te):
    width = np.sqrt(te**2+2*sigma**2)
    return (ndtr(-delay/sigma) + te/width*np.exp(-delay**2/width**2)
            * ndtr(delay*te/(sigma*width)))


tau_blur = {}
for name, te in tau.items():
    for delay in (0.0, 0.1, te):
        direct = quad(lambda t: np.exp(-(delay-t)**2/(2*sigma**2))
                      / (sigma*np.sqrt(2*np.pi))
                      * (1.0 if t < 0 else bragg(Q[name], t)),
                      delay-10*sigma, delay+10*sigma,
                      points=[0.0], epsabs=1e-10, limit=200)[0]
        assert abs(direct-blurred(delay, te)) < 1e-7
    tau_blur[name] = brentq(lambda t: blurred(t, te)-inv_e, 0.01, 3*te)

# Numerical crossing of the thermally averaged intensity gives the ratio.
crossing = {}
for name, q in Q.items():
    crossing[name] = brentq(lambda t: quad(
        lambda s: maxwell_density(s)*np.sinc(q*s*t/np.pi),
        0, 12*np.sqrt(var1))[0]**2-inv_e, 0.05, 1.0)
assert abs(crossing["111"]/crossing["220"]-np.sqrt(8/3)) < 1e-6

bond = np.sqrt(3)*lattice/4
print(f"Temperature: {temperature:.0f} K")
print(f"Lattice constant (rough input): {lattice:.1f} angstrom")
print(f"Masses In, Sb, mean: {mass_in:.3f}, {mass_sb:.3f}, {mass_mean:.3f} u")
print(f"Rms speed v: {speed:.3f} angstrom/ps")
print(f"Rms velocity component: {np.sqrt(var1):.3f} angstrom/ps")
print(f"Mean speed: {mean_speed:.3f} angstrom/ps")
print(f"Decay time ratio 111/220: {crossing['111']/crossing['220']:.4f}")
print(f"Single-speed intensity at tau: {single_speed:.4f}")
print(f"Maxwell intensity at tau: {inv_e:.4f}")
print(f"Neighbour correlation, displacement: {corr_u:.3f}")
print(f"Neighbour correlation, velocity: {corr_v:.4f}")
print(f"Rough local frequency before switch: {local_THz:.1f} THz")
print(f"Chosen residual frequency: {residual_THz:.1f} THz")
print(f"Residual/original stiffness: {100*(omega_res/omega0)**2:.1f} %")
print(f"Rough top phonon frequency: {top_phonon_THz:.1f} THz")
print(f"Quantum factor in v squared, upper bound: {quantum_factor:.4f}")
print(f"Probe full width at half maximum: {pulse_fwhm:.2f} ps")
print(f"Unexcited fraction: {100*frozen_fraction:.0f} %")
print(f"Bond length: {bond:.2f} angstrom")
for name, q in Q.items():
    te = tau[name]
    displacement = speed*te
    print(f"{name} Q: {q:.4f} 1/angstrom")
    print(f"{name} tau: {te:.4f} ps = {1000*te:.0f} fs")
    print(f"{name} tau with v=2.5 angstrom/ps: {np.sqrt(3)/(q*2.5):.4f} ps")
    print(f"{name} half-time: {te*np.sqrt(np.log(2)):.4f} ps")
    print(f"{name} relative intensity at 0.2 ps: {bragg(q, 0.2):.4f}")
    print(f"{name} sampled-lattice intensity at tau: {sampled[name]:.4f}")
    print(f"{name} tau, separate masses: {tau_species[name]:.4f} ps")
    print(f"{name} tau, quantum lower bound: {te/np.sqrt(quantum_factor):.4f} ps")
    print(f"{name} tau, residual curvature: {tau_res[name]:.4f} ps")
    print(f"{name} tau, inverted curvature: {tau_inv[name]:.4f} ps")
    print(f"{name} largest residual frequency reaching 1/e: {limit_THz[name]:.3f} THz")
    print(f"{name} apparent tau, finite probe: {tau_blur[name]:.4f} ps")
    print(f"{name} apparent tau, unexcited part: {frozen_factor*te:.4f} ps")
    print(f"{name} rms displacement at tau: {displacement:.3f} angstrom")
    print(f"{name} displacement/bond length: {100*displacement/bond:.1f} %")
print("checks complete")
```

Output:

```
Temperature: 300 K
Lattice constant (rough input): 6.5 angstrom
Masses In, Sb, mean: 114.818, 121.760, 118.289 u
Rms speed v: 2.515 angstrom/ps
Rms velocity component: 1.452 angstrom/ps
Mean speed: 2.317 angstrom/ps
Decay time ratio 111/220: 1.6330
Single-speed intensity at tau: 0.3247
Maxwell intensity at tau: 0.3679
Neighbour correlation, displacement: 0.151
Neighbour correlation, velocity: -0.0007
Rough local frequency before switch: 2.0 THz
Chosen residual frequency: 0.2 THz
Residual/original stiffness: 1.0 %
Rough top phonon frequency: 6.0 THz
Quantum factor in v squared, upper bound: 1.0756
Probe full width at half maximum: 0.10 ps
Unexcited fraction: 10 %
Bond length: 2.81 angstrom
111 Q: 1.6743 1/angstrom
111 tau: 0.4113 ps = 411 fs
111 tau with v=2.5 angstrom/ps: 0.4138 ps
111 half-time: 0.3424 ps
111 relative intensity at 0.2 ps: 0.7894
111 sampled-lattice intensity at tau: 0.3678
111 tau, separate masses: 0.4115 ps
111 tau, quantum lower bound: 0.3966 ps
111 tau, residual curvature: 0.4347 ps
111 tau, inverted curvature: 0.3931 ps
111 largest residual frequency reaching 1/e: 0.380 THz
111 apparent tau, finite probe: 0.4135 ps
111 apparent tau, unexcited part: 0.4410 ps
111 rms displacement at tau: 1.035 angstrom
111 displacement/bond length: 36.8 %
220 Q: 2.7341 1/angstrom
220 tau: 0.2519 ps = 252 fs
220 tau with v=2.5 angstrom/ps: 0.2534 ps
220 half-time: 0.2097 ps
220 relative intensity at 0.2 ps: 0.5323
220 sampled-lattice intensity at tau: 0.3678
220 tau, separate masses: 0.2519 ps
220 tau, quantum lower bound: 0.2429 ps
220 tau, residual curvature: 0.2576 ps
220 tau, inverted curvature: 0.2467 ps
220 largest residual frequency reaching 1/e: 0.603 THz
220 apparent tau, finite probe: 0.2553 ps
220 apparent tau, unexcited part: 0.2701 ps
220 rms displacement at tau: 0.634 angstrom
220 displacement/bond length: 22.5 %
checks complete
```
